# When an equilibrated chlorosilane–hydrogen gas deposits silicon

A mixture of hydrogen and a chlorosilane flows over hot silicon. Silicon may leave the gas and join the crystal, or hydrogen chloride and other chlorides may attack the crystal and turn its silicon into gas. The problem is to find what the elemental composition of the feed says about the net result.

Temperature $T$, total pressure $P$ and the atom ratio $q=\mathrm{Cl/H}$ are held fixed. The gas is ideal and contains H$_2$, Cl$_2$, HCl, SiCl$_2$, SiCl$_4$, SiHCl$_3$, SiH$_2$Cl$_2$, SiH$_3$Cl and SiH$_4$. The solid is pure silicon, so it takes up no chlorine or hydrogen. A silicon surface is present, and no nucleation barrier is considered.

Molecule $i$ holds $s_i$ atoms of Si, $c_i$ of Cl and $h_i$ of H. Its amount is $n_i$, the total is $n=\sum_i n_i$, and $x_i=n_i/n$. The amounts of the elements in the gas are $N_{\rm Si}=\sum_i s_in_i$, $N_{\rm Cl}=\sum_i c_in_i$ and $N_{\rm H}=\sum_i h_in_i$.

## (a) What decides whether silicon leaves an equilibrated gas?

**Question.** Suppose that all reactions within the gas have reached equilibrium. Find the change of Gibbs energy when a little silicon passes from the gas to the solid.

**Solution.** The chemical potential of an ideal gas component is

$$\mu_i=g_i+RT\ln\frac{x_iP}{P_0},\qquad P_0=1\ \text{bar}.$$

Here $g_i$ is the standard Gibbs energy of formation from solid Si, H$_2$ and Cl$_2$. With this choice solid silicon has zero chemical potential, and $g_i=0$ for H$_2$ and Cl$_2$.

The Gibbs energy of the gas is $G=\sum_i n_i\mu_i$. At fixed $T$ and $P$,

$$dG=\sum_i\mu_i\,dn_i+\sum_i n_i\,d\mu_i .$$

The second sum vanishes, because $n_i\,d\mu_i=RT\,n_i\,dx_i/x_i=RT\,n\,dx_i$ and $\sum_i dx_i=0$. Thus $dG=\sum_i\mu_i\,dn_i$.

Internal equilibrium is the minimum of $G$ at fixed amounts of the three elements. Each gas is present in it, since $\mu_i\to-\infty$ as $x_i\to0$, so that forming a trace of a missing gas lowers $G$. The minimum therefore obeys the Lagrange conditions, with one multiplier for each element:

$$\mu_i=s_i\mu_{\rm Si}+c_i\mu_{\rm Cl}+h_i\mu_{\rm H}.\tag{1}$$

Now compare neighbouring equilibrated gases that differ in silicon alone. Inserting (1) in $dG$ gives

$$dG=\mu_{\rm Si}dN_{\rm Si}+\mu_{\rm Cl}dN_{\rm Cl}+\mu_{\rm H}dN_{\rm H}=\mu_{\rm Si}\,dN_{\rm Si}.\tag{2}$$

Silicon added to the solid contributes nothing, by the choice of zero. Moving an amount $d\xi$ from gas to solid means $dN_{\rm Si}=-d\xi$, so the total changes by $-\mu_{\rm Si}\,d\xi$. Deposition lowers the Gibbs energy if $\mu_{\rm Si}>0$, and etching lowers it if $\mu_{\rm Si}<0$. The silicon activity $a_{\rm Si}=e^{\mu_{\rm Si}/RT}$ expresses the same criterion: it is above one for deposition and below one for etching.

## (b) How does this potential depend on Si/Cl?

**Question.** Two internally equilibrated gases, 1 and 2, have the same $T$, $P$, $N_{\rm Cl}$ and $N_{\rm H}$, but different $N_{\rm Si}$. Which has the larger $\mu_{\rm Si}$?

**Solution.** Let $\Delta$ denote the value in gas 2 minus that in gas 1. Evaluate $\sum_i\Delta n_i\,\Delta\mu_i$ in two ways. From (1),

$$\sum_i\Delta n_i\Delta\mu_i=\Delta\mu_{\rm Si}\Delta N_{\rm Si}+\Delta\mu_{\rm Cl}\Delta N_{\rm Cl}+\Delta\mu_{\rm H}\Delta N_{\rm H}=\Delta\mu_{\rm Si}\,\Delta N_{\rm Si},$$

because the amounts of Cl and H are equal. From the ideal-gas formula, $g_i$ and $P$ cancel in the difference, so $\Delta\mu_i=RT\ln(x_i^{(2)}/x_i^{(1)})$. Hence

$$\frac{\Delta\mu_{\rm Si}\,\Delta N_{\rm Si}}{RT}=n^{(2)}\sum_i x_i^{(2)}\ln\frac{x_i^{(2)}}{x_i^{(1)}}+n^{(1)}\sum_i x_i^{(1)}\ln\frac{x_i^{(1)}}{x_i^{(2)}}.\tag{3}$$

The inequality $\ln w\le w-1$, applied to $w=1/y$, gives $\ln y\ge1-1/y$. The first sum therefore obeys

$$\sum_i x_i^{(2)}\ln\frac{x_i^{(2)}}{x_i^{(1)}}\ge\sum_i\left(x_i^{(2)}-x_i^{(1)}\right)=1-1=0,$$

and the second does so by exchange of labels. Equality needs $x_i^{(1)}=x_i^{(2)}$ for every gas. That would make Si/Cl equal in the two mixtures, contrary to the assumption. The right side of (3) is thus positive, and $\Delta\mu_{\rm Si}$ has the sign of $\Delta N_{\rm Si}$.

The silicon potential rises strictly with Si/Cl when $T$, $P$ and Cl/H are fixed. The proof uses no particular reaction and no numerical data, but it does need an ideal gas in internal equilibrium.

## (c) Where is the threshold, and how much deposits?

**Question.** Show whether gas in equilibrium with solid silicon has a definite Si/Cl ratio at the given $T$, $P$ and $q$. Then find the fraction of the fed silicon that has deposited when a feed of ratio $r_f$ reaches full equilibrium.

**Solution.** Contact with the solid sets $\mu_{\rm Si}=0$. Put $u=\sqrt{p_{\rm H_2}/P_0}$ and $v=\sqrt{p_{\rm Cl_2}/P_0}$. Equation (1) for H$_2$ reads $2\mu_{\rm H}=RT\ln u^2$, so $\mu_{\rm H}=RT\ln u$. Likewise $\mu_{\rm Cl}=RT\ln v$. For any gas, (1) then becomes $g_i+RT\ln(p_i/P_0)=RT(c_i\ln v+h_i\ln u)$, or

$$\frac{p_i}{P_0}=e^{-g_i/RT}\,v^{c_i}u^{h_i}=e^{-g_i/RT}\,t^{c_i}u^{c_i+h_i},\qquad t=\frac vu.\tag{4}$$

Every listed gas has $c_i+h_i>0$. At fixed $t$ the sum of pressures therefore grows steadily from zero to infinity with $u$, and equals $P$ at one value of $u$. As $t\to0$ the chlorine-bearing gases vanish and Cl/H tends to zero. As $t\to\infty$, the form $v^{c_i+h_i}t^{-h_i}$ shows that the hydrogen-bearing gases vanish, and Cl/H tends to infinity. By continuity, some $t$ gives the required $q$.

This contact gas is unique in Si/Cl. Two such gases, scaled to equal Cl and H, both have $\mu_{\rm Si}=0$, so the left side of (3) is zero, and part (b) then forbids different silicon amounts. Call the ratio $r_{\rm eq}$.

Since $\mu_{\rm Si}$ increases with Si/Cl and is zero at $r_{\rm eq}$, it is positive for $r_f>r_{\rm eq}$ and negative for $r_f<r_{\rm eq}$. By (2), the Gibbs energy of gas plus solid has its minimum where the gas holds $N_{\rm Si}=r_{\rm eq}N_{\rm Cl}$. Silicon transfer changes neither $N_{\rm Cl}$ nor $N_{\rm H}$, so $q$ and hence $r_{\rm eq}$ stay the same throughout. The silicon balance is

$$N_{\rm dep}=(r_f-r_{\rm eq})N_{\rm Cl},\qquad \eta=\frac{N_{\rm dep}}{r_fN_{\rm Cl}}=1-\frac{r_{\rm eq}}{r_f}.\tag{5}$$

A net deposit remains at full equilibrium if and only if $r_f>r_{\rm eq}$. A negative $\eta$ is the silicon etched per silicon fed, provided that the solid does not run out.

## (d) Four feeds at one Cl/H ratio

**Question.** At $T=1400$ K, $P=760$ Torr and $q=0.05$, find $r_{\rm eq}$ from the data below. Compare SiCl$_4$, SiHCl$_3$, SiH$_2$Cl$_2$ and the mixture SiCl$_4$ + 4HCl, each diluted in H$_2$ to this same $q$.

The formation enthalpies $\Delta H$ and entropies $\Delta S$ are rough high-temperature values, rounded to 5 kJ/mol and 5 J/(mol K), with $g_i=\Delta H_i-T\Delta S_i$. The last column is part of the solution: it results from solving (4) numerically, by root search, for the given $P$ and $q$.

| Gas | $\Delta H$, kJ/mol | $\Delta S$, J/(mol K) | $p$, Torr |
|---|---:|---:|---:|
| H$_2$ | 0 | 0 | 708.4 |
| HCl | −95 | 5 | 38.02 |
| SiCl$_4$ | −660 | −130 | 2.271 |
| SiHCl$_3$ | −500 | −110 | 3.214 |
| SiH$_2$Cl$_2$ | −325 | −95 | 0.687 |
| SiH$_3$Cl | −150 | −90 | 0.044 |
| SiH$_4$ | 25 | −95 | 0.00085 |
| SiCl$_2$ | −170 | 35 | 7.403 |

**Solution.** One entry can be followed by hand. For Si + 2HCl → SiCl$_2$ + H$_2$, the standard Gibbs energies are $-170-1.4\times35=-219$ kJ/mol for SiCl$_2$ and $-95-1.4\times5=-102$ kJ/mol for HCl. The reaction value is $-219+204=-15$ kJ/mol. With $RT=11.64$ kJ/mol the equilibrium constant is $e^{15/11.64}=3.63$, and

$$p_{\rm SiCl_2}=3.63\,\frac{p_{\rm HCl}^2}{p_{\rm H_2}}=3.63\times\frac{38.02^2}{708.4}=7.4\ \text{Torr}.$$

The Cl$_2$ pressure is $5\times10^{-8}$ Torr and does not affect the sums. Adding silicon atoms over the table gives 13.62 Torr. Chlorine atoms give

$$38.02+4(2.271)+3(3.214)+2(0.687)+0.044+2(7.403)=72.97\ \text{Torr}.$$

Thus $r_{\rm eq}=13.62/72.97=0.187$. More than half of the silicon in the contact gas is SiCl$_2$, and about half of the chlorine is HCl.

The dilution of each feed follows from its atoms. For a mole fraction $x$ of SiCl$_4$, $q=4x/[2(1-x)]$, so $x=2q/(4+2q)=0.1/4.1=2.4\%$. For SiHCl$_3$, $q=3x/(2-x)$ gives $x=0.1/3.05=3.3\%$. For SiH$_2$Cl$_2$, both the molecule and H$_2$ carry two hydrogens, so $q=x=5\%$. The last feed holds 1.2% SiCl$_4$ and four times as much HCl.

Equation (5) now gives:

- SiCl$_4$: $r_f=1/4$, $\eta=1-0.187/0.250=25\%$.
- SiHCl$_3$: $r_f=1/3$, $\eta=1-0.187/0.333=44\%$.
- SiH$_2$Cl$_2$: $r_f=1/2$, $\eta=1-0.187/0.500=63\%$.
- SiCl$_4$ + 4HCl: $r_f=1/8$, $\eta=1-0.1867/0.125\approx-49\%$, which is etching.

If these feeds equilibrate internally before meeting the solid, their silicon activities are about 2.7, 10, 760 and 0.36 in the same order. These values come from numerical minimization of the gas Gibbs energy at fixed element amounts. The third is sensitive to the list of gases: species omitted here would lower it. SiHCl alone does so by about 6% if its formation enthalpy at 298 K is 70 kJ/mol and by about 18% if it is 55 kJ/mol. They rise with $r_f$, as part (b) requires, and the one feed below threshold has an activity below one. Activity measures the initial drive and is no measure of yield: from SiHCl$_3$ to SiH$_2$Cl$_2$ it rises more than 70-fold, while the yield rises from 44% to 63%.

## (e) Can the threshold be carried to another dilution?

**Question.** Keep $T$ and $P$ fixed and vary the SiCl$_4$ fraction in H$_2$. Does this feed, with $r_f=1/4$ at every dilution, remain on one side of the threshold?

**Solution.** It does not, because $r_{\rm eq}$ depends on $q$. Solving (4) again gives $r_{\rm eq}=0.069$, 0.187, 0.255 and 0.276 for $q=0.01$, 0.05, 0.20 and 1.00. The first two lie below 1/4 and the last two above it.

The fall on dilution follows from the reactions with HCl. At nearly constant $p_{\rm H_2}$, the pressures of SiCl$_2$, SiHCl$_3$ and SiCl$_4$ vary as the second, third and fourth powers of $p_{\rm HCl}$. As $q$ rises toward 1 the hydrogen pressure also falls noticeably, and the three pressures then vary even more steeply with $p_{\rm HCl}$. On dilution below $q=1$ they therefore shrink faster than HCl, which holds a growing share of the chlorine and carries no silicon. The argument stops near $q=1$, where $p_{\rm HCl}$ peaks at about 82 Torr. Beyond it $r_{\rm eq}$ is nearly flat: 0.276 near $q=2$, sinking to 0.272 as hydrogen disappears.

Setting $r_{\rm eq}=1/4$ and solving numerically gives $q=0.167$. Since $q=2x/(1-x)$,

$$x=\frac{q}{2+q}=\frac{0.167}{2.167}=7.7\%.$$

In this model SiCl$_4$ deposits below about 8% and etches above it, except at the extreme dilution treated below. A search at 25 values of $q$ between 0.02 and 20 showed this one change of sign.

Two limits lie outside that range. Without hydrogen, and with the trace of Cl$_2$ neglected, the contact gas is a mixture of SiCl$_4$ (Si/Cl = 1/4) and SiCl$_2$ (Si/Cl = 1/2). Its ratio exceeds 1/4, so pure SiCl$_4$ etches, by Si + SiCl$_4$ → 2SiCl$_2$.

At extreme dilution another gas takes over. SiH$_4$ needs no chlorine, and its contact pressure varies as $p_{\rm H_2}^2$. In nearly pure H$_2$ it is $8.5\times10^{-4}(760/708.4)^2=9.8\times10^{-4}$ Torr. The chlorine is then nearly all HCl, so $r_{\rm eq}\approx p_{\rm SiH_4}/p_{\rm HCl}$, which grows without bound as chlorine is removed. The condition $r_f>r_{\rm eq}$ reduces to the demand that the fed silicon exceed this SiH$_4$ pressure. For SiCl$_4$ this means a mole fraction above about $9.8\times10^{-4}/760=1.3\times10^{-6}$.

Temperature and pressure must be kept fixed too. At $q=0.05$ and 760 Torr, $r_{\rm eq}$ is 0.204 at 1300 K and 0.184 at 1500 K. At 1400 K and 76 Torr it is 0.170.

## (f) Does the condition bind a gas that has not equilibrated?

**Question.** Can fresh SiCl$_4$ and H$_2$ deposit silicon although $r_f<r_{\rm eq}$?

**Solution.** Yes. For SiCl$_4$ + 2H$_2$ → Si + 4HCl,

$$\Delta G=\Delta G^\circ+RT\ln\frac{p_{\rm HCl}^4}{p_{\rm SiCl_4}\,p_{\rm H_2}^2\,P_0}.$$

With no HCl yet present, the logarithm tends to $-\infty$. The first deposition is favourable whatever the Si/Cl ratio. Fresh gas also favours etching through SiCl$_2$, and rates decide which happens first.

Consider 30% SiCl$_4$ in H$_2$ at 1400 K and 760 Torr, so that $q=4(0.3)/[2(0.7)]=0.857$. Full equilibrium, found by minimizing the Gibbs energy, etches silicon equal to 10% of that fed. Now suppose that no silicon gas other than SiCl$_4$ can form. Any contact gas then has

$$\frac{\rm Si}{\rm Cl}=\frac{p_{\rm SiCl_4}}{4p_{\rm SiCl_4}+p_{\rm HCl}}<\frac14,$$

so the same feed must deposit. The amount follows from $\Delta G^\circ=4(-102)-(-660+182)=70$ kJ/mol, which gives an equilibrium constant $e^{-70/11.64}=0.00245$. Per mole of feed, let $\xi$ moles of Si deposit. The gas then holds $0.3-\xi$ of SiCl$_4$, $0.7-2\xi$ of H$_2$ and $4\xi$ of HCl, in total $1+\xi$. With $P/P_0=1.013$, equilibrium requires

$$\frac{(4\xi)^4}{(0.3-\xi)(0.7-2\xi)^2}\,\frac{1.013}{1+\xi}=0.00245 .$$

The root is $\xi=0.032$, or 11% of the silicon fed. Freezing the other silicon gases has turned etching into deposition. The threshold $r_{\rm eq}$ of part (c) thus governs the net result at full equilibrium, or the tendency of a gas already equilibrated within itself. It does not forbid transient deposition.

## (g) What does this say about an epitaxial reactor?

**Question.** Estimate how far the data and the neglected effects could move $r_{\rm eq}=0.187$ in part (d), and judge the use of the threshold for local growth.

**Solution.** Consider the data first. Raising the formation enthalpy of HCl by 5 kJ/mol raises $r_{\rm eq}$ by 0.052. HCl becomes less stable, and the constant for Si + 2HCl → SiCl$_2$ + H$_2$ grows by $e^{10/11.64}=2.4$. Raising each compound's enthalpy in turn by 5 kJ/mol and adding the shifts in quadrature gives 0.055. The threshold is therefore $0.19\pm0.06$. The SiCl$_4$ feed at 0.25 and the HCl-rich feed at 0.125 lie close to the edges of this band, so errors of this size leave the sign of their result insecure. The band counts enthalpies only: an error of 5 J/(mol K) in an entropy is 7 kJ/mol at 1400 K, and shifts of that size widen it to 0.07–0.09. It is also dominated by HCl, the best known of these gases, while the silicon compounds alone give about 0.02. A value of $g_{\rm HCl}$ near −103.3 kJ/mol, closer to standard data than the rounded −102, gives $r_{\rm eq}=0.171$ and moves the crossing of part (e) to about 10%. The 8% crossing in part (e) is rougher still, since $r_{\rm eq}$ rises by only about 0.07 between $q=0.05$ and 0.20: lowering or raising the HCl enthalpy by 5 kJ/mol moves the crossing to about 18% or 3% SiCl$_4$. For the 30% feed of part (f), errors of 5 kJ/mol in the enthalpies, combined in quadrature, shift the 10% etching by about 6 percentage points when the enthalpies are raised and about 9 when they are lowered, so its sign is barely secure.

Other equilibrium effects are much smaller. Including H, Cl, SiCl, SiCl$_3$ and Si vapour, with similarly rough data, changes $r_{\rm eq}$ by 0.02% of its value if the formation enthalpy of SiCl$_3$ is −320 kJ/mol. That value is uncertain, and with −390 kJ/mol the change is about 3%. For a second virial coefficient of rough size $B=300$ cm$^3$/mol, $BP/RT$ is 0.3%.

Transport matters more. Let unreacted chlorosilane, free of HCl, diffuse through a stagnant isothermal layer to an equilibrated surface. The flux of gas $i$ is proportional to $-D_i\,dp_i/dz$. Reactions in the layer conserve elements, and in steady state no chlorine enters the solid, so $\sum_i c_iD_ip_i$ is the same at both edges. The silicon flux to the surface is proportional to the drop in $\sum_i s_iD_ip_i$. Dividing by the common chlorine sum gives

$$J_{\rm Si}\propto r_f-r_{\rm film},\qquad r_{\rm film}=\left.\frac{\sum_i s_iD_ip_i}{\sum_i c_iD_ip_i}\right|_{\rm surface}.$$

Take HCl to diffuse twice as fast as the silicon gases, a rough assumption, and keep the H$_2$ level nearly that of the feed. In the contact gas of part (d), the double weight of HCl alone would give $13.62/(72.97+38.02)=0.123$. The weighted chlorine sum is fixed by the feed, however, so the surface gas must also hold less chlorine, and part (e) showed that this lowers the ratio further. The numerical solution is $r_{\rm film}\approx0.09$ for each of the three HCl-free feeds, half of $r_{\rm eq}$. It depends strongly on the assumed ratio of diffusivities: 0.13 for a ratio of 1.5 and 0.065 for 2.5.

Silicon epitaxy from chlorosilanes in hydrogen can be run near 1400 K and atmospheric pressure, the conditions of the example. The gas stream in a reactor need not equilibrate as a whole, however, and the layer estimate shows that diffusion to the surface can then halve the local threshold. The comparison of $r_f$ with $r_{\rm eq}$ is sound for the final balance of a stream that has time to equilibrate with silicon. For growth at one place on a wafer, diffusion and reaction rates must be added.
